# Magnetic field and heat conduction in CH₄: the Kagan polarisation

A temperature gradient in a gas of rotating molecules produces, through collisions, a polarisation that joins the molecular velocity $\mathbf W$ to the orientation of the angular momentum $\mathbf J$. A magnetic field makes $\mathbf J$ precess and so changes the heat flux. This page works out the change along the gradient and the flux across it, including its sign.

## Problem

CH₄ fills a process-gas cell at rest, at uniform pressure. The temperature falls along $+x$, and no gradient exists along $y$ or $z$. The gas is treated as a bulk medium without wall effects.

**Given conditions**

- temperature $T$ = 300 K and pressure $p$ = 100 Pa
- flux density $B$ = 0.8 T
- size of the gradient $G=-\partial_xT$ = 2000 K/m
- molecular mass $m$ = 16.04 amu

**Assumed parameters of the CH₄ model**

- rotational $g$ factor $g_r$ = +0.3, the same for every direction of $\mathbf J$
- effective cross-section for decay of the polarisation $\sigma$ = 0.5 nm²
- coupling strength $\Psi$ = 0.001
- zero-field thermal conductivity $\lambda$ = 0.03 W/(m K)

**Find**

1. the precession parameter $\xi=\omega_L\tau$;
2. the relative changes of conductivity parallel and perpendicular to the field;
3. the transverse heat flux with $\mathbf B$ along $+z$, and its sign if $g_r$ is reversed;
4. the field that gives the largest transverse flux at the given pressure;
5. the coefficients at 25 Pa and 400 Pa in the original field.

## Conventions and premises

The axes are right-handed, $\mathbf B$ points along $+z$, and repeated indices are summed. The conductivity tensor is defined by

$$q_i=-\lambda_{ik}\,\partial_kT .$$

Thus $\lambda_\parallel=\lambda_{zz}$ and $\lambda_\perp=\lambda_{xx}=\lambda_{yy}$. The symbol $\Delta$ means the value in the field minus the value without it. $\mathbf J$ is measured in units of $\hbar$.

The model rests on these premises:

- The molecules are neutral, so the field turns $\mathbf J$ but not $\mathbf W$.
- One vector $\mathbf a$, proportional to $\mathbf q$, describes the heat flux. It relaxes at the rate $\nu$.
- One polarisation is kept, the average $A_{i,jk}$ of $W_i(J_jJ_k-\tfrac13J^2\delta_{jk})$. All its components decay with the same time $\tau$.
- Collisions are binary and isotropic on average, and the field does not alter them.
- The coupling between $\mathbf a$ and $A$ is kept to lowest order in its effect on $\lambda$.

## Solution

### Step 1: the sense of precession

The rotational magnetic moment is $\boldsymbol\mu=g_r\mu_N\mathbf J$. The torque equation $\hbar\,\dot{\mathbf J}=\boldsymbol\mu\times\mathbf B$ gives

$$\dot J_x=\omega_LJ_y,\qquad \dot J_y=-\omega_LJ_x,\qquad \omega_L=\frac{g_r\mu_NB}{\hbar}.$$

Here $\omega_L$ carries the sign of $g_r$. For positive $g_r$, $\mathbf J$ turns clockwise when seen from $+z$ looking back at the origin. After a time $t$ it is $U\mathbf J$, with $\theta=\omega_Lt$ and

$$U=\begin{pmatrix}\cos\theta&\sin\theta&0\\-\sin\theta&\cos\theta&0\\0&0&1\end{pmatrix}.$$

### Step 2: the coupled equations

$A_{i,jk}$ is symmetric and traceless in $j,k$. Isotropy therefore leaves one way to form a vector from it, the contraction $A_{j,ji}$. The reverse coupling uses the tensor

$$S_{i,jk}=\tfrac12(\delta_{ij}a_k+\delta_{ik}a_j)-\tfrac13\delta_{jk}a_i ,$$

which satisfies $A_{i,jk}S_{i,jk}=a_kA_{i,ik}$. Both $\mathbf a$ and $A$ change sign when the motion is reversed. With suitably normalised moments, Onsager reciprocity then gives both couplings the same coefficient $\kappa$. In the steady state

$$\nu a_i+\kappa A_{j,ji}=-c\,\partial_iT,$$

$$\frac{A_{i,jk}}{\tau}-\left(\dot A_{i,jk}\right)_B+\kappa S_{i,jk}=0,$$

where $c$ is a positive constant and the subscript $B$ marks the change by precession.

The second equation says that polarisation is produced at the rate $-\kappa S$, is rotated by the field and decays. Its solution adds up what was produced at all earlier times:

$$A_{i,jk}=-\kappa\int_0^\infty e^{-t/\tau}\,U_{jl}U_{km}S_{i,lm}\,dt .$$

### Step 3: contraction

Inserting $S$ and using $UU^{\mathsf T}=1$ gives $A_{j,ji}=-\kappa\tau M_{ik}a_k$, with

$$M=\int_0^\infty e^{-s}\left[\tfrac12(\operatorname{tr}U)\,U+\tfrac12U^2-\tfrac13\right]ds,\qquad \theta=\xi s .$$

The bracket has the elements

- $zz$: $\;\tfrac23+\cos\theta$
- $xx$ and $yy$: $\;\tfrac16+\tfrac12\cos\theta+\cos2\theta$
- $yx$: $\;-\tfrac12\sin\theta-\sin2\theta$

The $xy$ element is minus the $yx$ element. Define

$$f(x)=\frac{x^2}{1+x^2},\qquad h(x)=\frac{x}{1+x^2}.$$

For $k=1,2$ the weighted integral of $\cos k\theta$ is $1-f(k\xi)$, and that of $\sin k\theta$ is $h(k\xi)$. Hence

$$M_{zz}=\tfrac53-f(\xi),$$

$$M_{xx}=\tfrac53-\tfrac12f(\xi)-f(2\xi),$$

$$M_{yx}=-\tfrac12h(\xi)-h(2\xi).$$

At zero field $M$ is $\tfrac53$ times the unit matrix.

### Step 4: the conductivity

The first moment equation becomes $(\nu-\kappa^2\tau M)\,\mathbf a=-c\nabla T$. Set $2\Psi=\kappa^2\tau/\nu$. To first order in $\Psi$, the change of the conductivity tensor divided by $\lambda$ is $2\Psi[M(\xi)-M(0)]$. Therefore

$$\boxed{\frac{\Delta\lambda_\parallel}{\lambda}=-2\Psi f(\xi)}$$

$$\boxed{\frac{\Delta\lambda_\perp}{\lambda}=-\Psi\,[f(\xi)+2f(2\xi)]}$$

$$\boxed{\frac{\lambda_{yx}}{\lambda}=-\Psi\,[h(\xi)+2h(2\xi)]}$$

The first two expressions are even in $\xi$ and the third is odd. Reversing $g_r$ therefore reverses the transverse flux and leaves the other two changes as they are.

The ratio of the first two results simplifies to

$$\frac{\Delta\lambda_\perp}{\Delta\lambda_\parallel}=\frac32+\frac{3}{1+4\xi^2}.$$

It falls from 9/2 at small $|\xi|$ to 3/2 at saturation.

### Step 5: the precession parameter

The cross-section is defined through $1/\tau=n\bar v\sigma$. For an ideal gas $n=p/(k_BT)$. The mean relative speed of two equal molecules with Maxwellian velocities is

$$\bar v=4\sqrt{\frac{k_BT}{\pi m}} .$$

The numbers are

- $n$ = 2.41 × 10²² m⁻³
- $\bar v$ = 890 m/s
- $\tau$ = 93.1 ns
- $\omega_L$ = 1.15 × 10⁷ s⁻¹

The units of $\omega_L\tau$ cancel, and

$$\xi=\frac{g_r\mu_N}{\hbar}\,\frac{k_BT}{\bar v\sigma}\,\frac Bp .$$

This gives $\xi$ = **1.07**. At fixed temperature $\xi$ is proportional to $B/p$. The rates $\nu$, $\kappa$ and $1/\tau$ are each proportional to $n$, so $\Psi$ does not depend on pressure.

### Step 6: changes along the gradient

The boxed formulas give

- $\Delta\lambda_\parallel/\lambda$ = **−0.00107**
- $\Delta\lambda_\perp/\lambda$ = **−0.00218**

The zero-field flux is $\lambda G$ = 60.0 W/m². With $\mathbf B$ along $z$, the flux along $x$ changes by −0.131 W/m². If the field is turned to point along $x$, the change is −0.0641 W/m².

### Step 7: the transverse flux and its sign

Since $\partial_xT=-G$, the flux across the gradient is

$$q_y=-\lambda_{yx}\,\partial_xT=\lambda_{yx}G .$$

With $\mathbf B$ along $+z$ this is $q_y$ = **−0.0760 W/m²**. The main flux runs towards $+x$ and the deflection is towards $-y$, in the same sense as the precession of $\mathbf J$.

For a model gas with $g_r$ = −0.3 and all other parameters unchanged, $q_y$ = +0.0760 W/m². The positive $g$ factor of the CH₄ model thus gives the opposite transverse sign to a negative one.

### Step 8: the field for the largest transverse flux

For positive $\xi$, put $v=4\xi^2$. The derivative of $h(\xi)+2h(2\xi)$ has the sign of

$$20-v-5v^2-2v^3 .$$

This expression falls steadily as $v$ grows, so it has one positive zero. There the transverse flux has its largest size. The zero is $v$ = 1.52, which gives $\xi_{\max}=\sqrt v/2$ = 0.616.

Because $\xi$ is proportional to $B$ at fixed pressure, the required field is

$$B_{\max}=B\,\frac{\xi_{\max}}{\xi},$$

or **0.460 T**. The transverse flux there is −0.0855 W/m² for the positive $g$ factor.

### Step 9: other pressures

At the original field and temperature, $\xi$ scales as $1/p$. The boxed formulas give

| $p$ (Pa) | $\xi$ | $\Delta\lambda_\parallel/\lambda$ | $\Delta\lambda_\perp/\lambda$ | $\lambda_{yx}/\lambda$ | $\Delta\lambda_\perp/\Delta\lambda_\parallel$ |
|---|---|---|---|---|---|
| 25 | 4.28 | −0.00190 | −0.00292 | −4.52 × 10⁻⁴ | 1.54 |
| 100 | 1.07 | −0.00107 | −0.00218 | −0.00127 | 2.04 |
| 400 | 0.267 | −1.34 × 10⁻⁴ | −5.12 × 10⁻⁴ | −0.00108 | 3.83 |

Lowering the pressure increases the size of both diagonal changes, because $f$ rises with $\xi$. The transverse coefficient behaves differently: of the three pressures, the middle one gives the largest size. At low $\xi$ the polarisation decays before it has turned far. At high $\xi$ it turns through many angles within its lifetime, and the sine terms average out.

## Result

For the CH₄ model at 100 Pa and 0.8 T, the conductivity falls by the fraction 0.00107 along the field and by 0.00218 across it. With $\mathbf B$ along $+z$ and the main heat flux along $+x$, the transverse flux is 0.0760 W/m² towards $-y$.